**Comment 1. What is held fixed.** Take a flat boron nitride nucleus on nickel with $N_{\rm B}$ boron and $N_{\rm N}$ nitrogen atoms. Its free energy $E$ at fixed composition and structure includes the bonding to the nickel, and the number of nickel atoms is fixed. With $\mu_{\rm B}+\mu_{\rm N}=\mu_{\rm s}$ held constant,

$$\Omega=E-N_{\rm B}\mu_{\rm B}-N_{\rm N}\mu_{\rm N}=E-N_{\rm B}\mu_{\rm s}-(N_{\rm N}-N_{\rm B})\mu_{\rm N}.$$

Hence $\partial\Omega/\partial\mu_{\rm N}=-(N_{\rm N}-N_{\rm B})$: the slope is a count of atoms. Let $\mu_{\rm s}$ equal the free energy per BN pair of the infinite supported sheet, so that the interior contributes nothing to $\Omega$. The edge energy $\gamma$ is then $\Omega$ per edge length for a large nucleus. This presumes that $\Omega$ grows in proportion to the perimeter.

**Comment 2. Why one third, when the edge row has one atom per period.** Let every bond join B to N, and let each interior atom have three bonds. If $d_{\rm N}$ and $d_{\rm B}$ are the numbers of bonds missing on each species, counting the bonds from both sides gives

$$3N_{\rm N}-d_{\rm N}=3N_{\rm B}-d_{\rm B},\qquad N_{\rm N}-N_{\rm B}=\frac{d_{\rm N}-d_{\rm B}}{3}.$$

A bare N-terminated zigzag edge misses one nitrogen bond per lattice constant $a$, so it carries an excess of $1/3$ nitrogen atom per period. The B-terminated edge carries the opposite excess. Therefore

$$\boxed{\frac{\partial\gamma_{\rm N}}{\partial\mu_{\rm N}}=-\frac{1}{3a},\qquad \frac{\partial\gamma_{\rm B}}{\partial\mu_{\rm N}}=+\frac{1}{3a}}$$

Against $\mu_{\rm B}$ both signs reverse. Against $\mu_{\rm N}-\mu_{\rm B}$ both slopes are halved, because at fixed sum this difference changes by $2\,d\mu_{\rm N}$.

**Comment 3. Dimensional analysis.** The slope is a number of atoms per length, so $a\,\partial\gamma/\partial\mu_{\rm N}$ is a pure number. Halving $a$ at fixed edge structure doubles the slope. For an assumed $a=$ 0.25 nm, the magnitude is 1.33 nm⁻¹: raising $\mu_{\rm N}$ by 1 eV lowers $\gamma_{\rm N}$ by 1.33 eV/nm. 

**Comment 4. Small and large nuclei.** Take an N-terminated triangle with $n$ hexagons along each side. Its boron atoms form a triangular array with $n+1$ atoms per side. Its nitrogen atoms form one with $n+2$ per side, less the three corner atoms. Thus

$$N_{\rm N}-N_{\rm B}=\left[\frac{(n+2)(n+3)}{2}-3\right]-\frac{(n+1)(n+2)}{2}=n-1.$$

There are $3n$ edge nitrogen atoms with a missing bond. Assigning a length $a$ to each gives the perimeter $3na$ and

$$\frac{1}{3na}\frac{\partial\Omega}{\partial\mu_{\rm N}}=-\frac{1}{3a}\left(1-\frac1n\right).$$

The correction comes from three corner boron atoms, each missing one bond. At $n=1$ the ring is stoichiometric and the slope vanishes; at $n=2$ it has half its large-size value. For an assumed $n=$ 40, its magnitude is 1.30 nm⁻¹.

**Comment 5. Low and high temperature.** Now let edge nitrogen atoms leave independently, each at a grand-potential cost $w$. Removing an atom returns it to the reservoir, so $\partial w/\partial\mu_{\rm N}=1$. Summing over occupied and empty sites adds $-(k_{\rm B}T/a)\ln(1+e^{-w/k_{\rm B}T})$ to $\gamma_{\rm N}$, and

$$\frac{\partial\gamma_{\rm N}}{\partial\mu_{\rm N}}=-\frac{1-3\theta}{3a},\qquad \theta=\frac{1}{e^{w/k_{\rm B}T}+1}.$$

For $w>0$ the limits at fixed $w$ are:

- $k_{\rm B}T\ll w$: the slope is $-(1-3e^{-w/k_{\rm B}T})/(3a)$ to leading order, and the bare edge returns.
- $k_{\rm B}T\gg w$: the slope is $+[1-3w/(2k_{\rm B}T)]/(6a)$ to leading order, because the occupation approaches one half.

The sign changes at $\theta=1/3$, that is, at $w=k_{\rm B}T\ln2$. At 1000 °C, $k_{\rm B}T=$ 0.110 eV and this crossover lies at $w=$ 0.0760 eV. An assumed $w=$ 0.5 eV gives $\theta=$ 0.0104 and reduces the slope's magnitude by 3.11 percent.

In a triangle whose edge sites all have the same $w$, the bracket of Comment 4 becomes $1-1/n-3\theta$. Corners and vacancies contribute equally at

$$n_\times=\frac{1}{3\theta}=\frac{e^{w/k_{\rm B}T}+1}{3},$$

which is 32.1 here. Below this size the corner correction is larger; above it the vacancy correction is larger. The triangle with $n=$ 40 lies on the vacancy side.

**Comment 6. From opposite slopes to a shape.** Return to large nuclei with vacancy-free edges. The two energies cross at some $\mu_{\rm N}=\mu^*$, with common value $\gamma_0$, taken as positive. Define

$$\xi=\frac{\mu_{\rm N}-\mu^*}{3a\gamma_0},\qquad \gamma_{\rm N}=\gamma_0(1-\xi),\qquad \gamma_{\rm B}=\gamma_0(1+\xi).$$

Admit zigzag edges alone, with three equivalent directions for each termination, and keep $|\xi|<1$ so that both energies are positive. Wulff's theorem, which minimises the total edge energy at fixed area, then places each edge present at a distance from the centre proportional to its energy.

Let these distances be $h_{\rm N}$ and $h_{\rm B}$. The N edges alone bound a triangle of side $2\sqrt3\,h_{\rm N}$ whose corners lie at distance $2h_{\rm N}$. Each B edge cuts off a corner of height $2h_{\rm N}-h_{\rm B}$. The side lengths are therefore

$$\ell_{\rm B}=\frac{2}{\sqrt3}(2h_{\rm N}-h_{\rm B}),\qquad \ell_{\rm N}=\frac{2}{\sqrt3}(2h_{\rm B}-h_{\rm N}),$$

and the N-terminated fraction of the perimeter is

$$f_{\rm N}=\frac{\ell_{\rm N}}{\ell_{\rm N}+\ell_{\rm B}}=\frac{1+3\xi}{2},\qquad |\xi|\le\frac13.$$

Setting $h_{\rm N}=\gamma_{\rm N}$ and $h_{\rm B}=\gamma_{\rm B}$ gives the Wulff figure, with $A_{\rm W}=\tfrac32(\gamma_{\rm N}\ell_{\rm N}+\gamma_{\rm B}\ell_{\rm B})=2\sqrt3\,\gamma_0^2(1-3\xi^2)$. For the N-terminated triangle, $A_{\rm W}=3\sqrt3\,\gamma_{\rm N}^2$. The minimum edge energy of a nucleus of area $A$ is $2\sqrt{AA_{\rm W}}$. Relative to its value at $\xi=0$:

| Regime | Shape | Relative edge energy |
|---|---|---|
| $\lvert\xi\rvert\ll1/3$ | nearly regular hexagon | $1-\tfrac32\xi^2$ to leading order |
| $\lvert\xi\rvert<1/3$ | hexagon, alternating sides | $\sqrt{1-3\xi^2}$ |
| $1/3\le\xi<1$ | N-terminated triangle | $\sqrt{3/2}\,(1-\xi)$ |
| $-1<\xi\le-1/3$ | B-terminated triangle | $\sqrt{3/2}\,(1+\xi)$ |

The linear terms cancel at $\xi=0$ because the regular hexagon has equal lengths of both terminations. In the triangle they survive.

**Comment 7. Where the crossover lies.** The hexagon becomes an N-terminated triangle at $\xi=1/3$, or

$$\mu_{\rm N}-\mu^*=a\gamma_0.$$

For an assumed $\gamma_0=$ 2 eV/nm the shift is 0.500 eV. There $\gamma_{\rm N}=$ 1.33 eV/nm and $\gamma_{\rm B}=$ 2.67 eV/nm, in the ratio 1 to 2.

To express the shift as a pressure, let the nucleus exchange nitrogen with ideal N₂ gas in equilibrium. Then $\mu_{\rm N}=\tfrac12\mu_{\rm N_2}$ and $d\mu_{\rm N}=\tfrac12k_{\rm B}T\,d\ln p$ at fixed temperature, while $\mu_{\rm B}$ is lowered equally to keep the sum fixed. With $p^*$ the pressure at $\mu^*$,

$$\frac{p_{\rm triangle}}{p^*}=\exp\!\left(\frac{2a\gamma_0}{k_{\rm B}T}\right).$$

For $k_{\rm B}T\gg2a\gamma_0$ this ratio is $1+2a\gamma_0/(k_{\rm B}T)$ to leading order; for $k_{\rm B}T\ll2a\gamma_0$ it is exponentially large. The regimes meet near $k_{\rm B}T=2a\gamma_0$, where the ratio is $e$. At 1000 °C the exponent is 9.11 and the model's pressure ratio is 9090. A tenfold rise of the N₂ pressure changes $\gamma_{\rm N}$ by $-k_{\rm B}T\ln10/(6a)=$ −0.168 eV/nm, and $\gamma_{\rm B}$ by the opposite amount.